# Oxygen Bridges and Strain at an Abrupt Si(100)/SiO2 Interface

**Q:** I am told that oxygen bridges lower the energy of an abrupt Si(100)/SiO2 interface because they satisfy surface valences. Why would any valences be left over, with an oxide sitting on top?

**A:** The oxide has too few links to go round. Cut silicon along a flat (100) plane. Each surface atom keeps two back bonds and has two outward valences. The surface atoms form a square lattice of pitch $p=r\sqrt{8/3}$, where $r$ is the Si-Si bond length, so silicon offers $2/p^2$ valences per area.

For the oxide, take an isotropic network with $n$ silicon atoms per volume and Si-Si distance $L$ across each oxygen. Each silicon has four Si-O-Si links, each shared by two silicons, so there are $2n$ links per volume. A link at angle $\vartheta$ to the plane's normal is cut if its centre lies within $L|\cos\vartheta|/2$ of the plane, on either side. The number cut per area is therefore

$$2nL\langle|\cos\vartheta|\rangle=2nL\int_0^1u\,du=nL .$$

I use round model parameters: $r=2.35$ Å, an Si-O length $b=1.60$ Å, an angle $\theta=145°$ at oxygen, and 45 Å$^3$ of oxide per SiO2 unit. Then $p=3.838$ Å and $L=2b\sin(\theta/2)=3.052$ Å. Silicon offers 0.136 valences per Å$^2$, and the oxide supplies $3.052/45=0.068$ links per Å$^2$.

A pair of surface atoms occupies $2p^2=29.45$ Å$^2$. It has four valences and receives $0.0678\times29.45\approx2.0$ links. Two valences remain, enough for one bridging oxygen. The near-integer depends on the chosen oxide volume, and a real interface need not be a random cut. The shortage by about half is what matters.

**Q:** So oxygen joins the two leftover valences, and two strong Si-O bonds pay for it?

**A:** That leaves out where the oxygen came from. Let me define three states of a surface pair, each with the same two links to the oxide:

- open: two dangling bonds, the zero of energy;
- dimer: the two silicons bond directly;
- bridge: an extra oxygen joins them.

Let $B_S$ be the energy released by forming an Si-Si bond, $B_O$ that released by forming a whole Si-O-Si bridge from a free O atom, and $\mu$ the oxygen chemical potential relative to that atom. With strain energies $W_d$ and $W_b$,

$$E_d=-B_S+W_d,\qquad E_b=-B_O-\mu+W_b .$$

The term $-\mu$ is the cost of removing one oxygen from its reservoir. I assume additive bond energies and neglect entropy.

Suppose the reservoir is SiO2 in equilibrium with silicon. Crystalline silicon has four bonds per atom, each shared by two, hence energy $-2B_S$ per Si. The oxide has two bridges per Si, hence $-2B_O$. Equilibrium of Si + 2 O with SiO2 requires

$$-2B_S+2\mu_{eq}=-2B_O
\quad\Rightarrow\quad \mu_{eq}=-(B_O-B_S).$$

Substitution gives

$$E_b=-B_O+(B_O-B_S)+W_b=-B_S+W_b .$$

The strength of the Si-O bond has cancelled. Taking an oxygen out of the oxide destroys one bridge there and lets an Si-Si bond form in its place. Making a bridge at the interface restores the lost bridge. The net gain is one Si-Si bond, less strain.

**Q:** But then the dimer gains the same bond energy. What is special about oxygen?

**A:** At this oxygen potential, and in this model, the difference is strain:

$$E_b-E_d=W_b-W_d .$$

Satisfying valences explains why either joint can beat two dangling bonds. It does not choose between the joints, since both satisfy the same two valences.

The strain comes from the gap. Neighbouring surface silicons are 3.838 Å apart. A dimer wants them at 2.35 Å and a bridge at 3.052 Å. The dimer must close 1.488 Å, the bridge 0.786 Å.

**Q:** Can you get the strain energy from that gap without a large calculation?

**A:** Yes, if only the surface atoms move. I use harmonic energies $k_r(\ell-\ell_0)^2/2$ for a bond of length $\ell$ and $k(\cos\alpha-\cos\alpha_0)^2/2$ for an angle $\alpha$ at silicon, with $\cos\alpha_0=-1/3$. The algebra is in atomic units; no physical constants appear, so the formulas keep their form in eV and Å.

Put $x$ along the pair, $z$ outward, and a surface atom at the origin. Its two back-bond partners are at $(0,\pm p/2,-R)$. Since $p^2/4=2r^2/3$, the bond length requires $R^2=r^2/3$, so $R=r/\sqrt3=1.357$ Å. The atom can swing about the line through its partners without changing either back-bond length. If both atoms of a pair swing towards each other by $\phi$, each moves $R\sin\phi$ along $x$, so

$$\sin\phi=\frac{p-\text{span}}{2R}.$$

The cost arises at the second-layer atoms. Each has two bonds up and two down. In the repeated pattern considered here, its two upper neighbours swing together, so the angle between the upper bonds is unchanged. The unit vectors along upper and lower bonds are

$$\mathbf u=\left(\frac{\sin\phi}{\sqrt3},\pm\sqrt{\tfrac23},\frac{\cos\phi}{\sqrt3}\right),\quad
\mathbf t_\pm=\left(\pm\sqrt{\tfrac23},0,-\frac1{\sqrt3}\right).$$

Their scalar product, minus the ideal value $-1/3$, is

$$\delta_\pm=\pm\frac{\sqrt2}{3}\sin\phi+\frac{1-\cos\phi}{3}.$$

On squaring and adding, the cross terms cancel:

$$\delta_+^2+\delta_-^2=\frac{4\sin^2\phi+2(1-\cos\phi)^2}{9}.$$

There are two upper bonds per second-layer atom and two such atoms per surface pair. Multiplying by four and by $k/2$,

$$W=\frac{4k}{9}\left[2\sin^2\phi+(1-\cos\phi)^2\right].$$

Finally, $\sin^2\phi=(1-\cos\phi)(1+\cos\phi)$ gives

$$W=\frac{4k}{9}(1-\cos\phi)(3+\cos\phi).$$

For small $\phi$, $1-\cos\phi\approx\phi^2/2$ and $3+\cos\phi\approx4$, so $W\approx8k\phi^2/9$. Strain grows roughly as the square of the distance closed. Before a joint is inserted, this formula agrees with the full atomistic strain energy in a direct test at several spans. Any small misfit of the joint itself comes on top.

**Q:** What does it give for the two joints?

**A:** With $k=3.5$ eV, the dimer needs $\sin\phi=1.488/2.714$, or $\phi=33.2°$, and costs 0.98 eV. The bridge needs $\sin\phi=0.786/2.714$, or $\phi=16.8°$, and costs 0.26 eV.

The free valence also points in nearly the right direction after the swing. It starts 35.26° above the surface plane and drops to $35.26°-16.83°\approx18.4°$. A leg of an unstrained bridge rises at $(180°-145°)/2=17.5°$. The bridge therefore fits in direction as well as length. The dimer valence ends near 2°, also close to its required 0°, so the main difference is the size of the swing.

**Q:** The substrate will relax. Does that erase the difference?

**A:** It reduces both costs but keeps their order. I relaxed a periodic eight-layer slab with its lowest two layers fixed and the pairs side by side in rows, as above. Other patterns give other strains. The stretching constants were 9 eV/Å$^2$ for Si-Si and 27 eV/Å$^2$ for Si-O, and the angular constant at oxygen was 1 eV. The oxide links were free to follow the surface atoms.

The relaxed strains are $W_d=0.67$ eV and $W_b=0.18$ eV. Going to twelve layers changes them by less than 0.001 eV. With $B_S=2.0$ eV,

$$E_d=-2.0+0.665=-1.335\ \text{eV},$$

$$E_b=-2.0+0.178=-1.82\ \text{eV}=-0.0670\ \text{hartree}.$$

The bridge is lower than the dimer by 0.49 eV per pair. Taking the angular constant at silicon as 2.5 or 5 eV, that at oxygen as 0.5 or 2 eV, and the preferred oxygen angle as 130° or 160°, the eight combinations give an advantage between 0.34 and 0.67 eV. That range describes the chosen variations; it is not an error bar for a real interface.

**Q:** How do you know that span is the cause, rather than some other property of oxygen in your model?

**A:** Shorten the bridge and see whether it loses. With an artificial Si-O length of 1.05 Å, its natural span is $2(1.05)\sin72.5°=2.00$ Å, shorter than the dimer's. Its relaxed strain rises to 0.83 eV, and the test confirms that the dimer then has less strain. The same kind of joint, made too short for the gap, loses its advantage. In this test span is the main cause, but not the only one. With the other parameters unchanged, a bridge whose Si-O length is shortened until its natural span equals the dimer's has a strain of 0.54 eV, still below the dimer's 0.67 eV. Part of that remaining difference arises because the angle at oxygen can yield.

**Q:** Your oxide links are free. Mine belong to a solid. What happens if they are tied?

**A:** I tried one simple connection: a single oxide silicon joins the two outward oxygens across the trough between adjacent pairs. An ideal SiO4 tetrahedron wants those oxygens $b\sqrt{8/3}=2.61$ Å apart. In the relaxed structures with free links they are 2.61 Å apart beside a bridge, but 4.04 Å apart beside a dimer. With these parameters the bridge leaves a trough that fits the tetrahedron, while the dimer opens it too far. The closeness of the fit is an accident of the chosen bond lengths; the preferred oxygen angle has little effect on it.

Tying the links leaves the bridge strain at 0.18 eV, to the digits given, and raises the dimer strain to 1.36 eV. The open surface now has strain too, 0.13 eV, which must be subtracted:

$$E_b=-2.0+0.178-0.129=-1.95\ \text{eV},$$

$$E_d=-2.0+1.361-0.129=-0.77\ \text{eV}.$$

The advantage grows to 1.18 eV. This is one local connection, not a model of the whole amorphous network. Other connections may favour the bridge less, so the free and tied results are two cases, not bounds.

**Q:** Oxidation is done with oxygen supplied from outside. Does equilibrium with silicon still matter?

**A:** It is the oxygen-poor end of the range in which the oxide is stable against silicon. Let $B_O=9.0$ eV and let the O2 bond energy be $D=5.0$ eV. Then $\mu_{eq}=-(9.0-2.0)=-7.0$ eV. At the O2 limit, each atom costs half a molecular bond, so $\mu=-D/2=-2.5$ eV and

$$E_b=-9.0+2.5+0.178=-6.32\ \text{eV}.$$

The extra 4.5 eV is the energy of oxidation, released because the supply is far from equilibrium with silicon. It should not be credited to the interface geometry. The dimer takes no extra oxygen, so its energy does not change.

In the other direction, with free links, bridge and dimer become equal when $-9.0-\mu+0.178=-1.335$, or $\mu=-7.49$ eV. That is 0.49 eV below $\mu_{eq}$, where the oxide would already give up its oxygen to leave silicon.

**Q:** What could overturn the conclusion?

**A:** Two comparisons must be kept apart. Against dangling bonds, the bridge wins at $\mu_{eq}$ if $W_b<B_S$. Here 0.18 eV stands against 2.0 eV, a wide margin within the model, although rehybridization of the open surface would reduce it.

Against the dimer, the margin is smaller. A surface silicon has one oxygen neighbour in the dimer state and two in the bridge state. Additive bond energies ignore any extra cost of this change in oxidation. If it exceeds $0.487/2=0.24$ eV per silicon, the order reverses at $\mu_{eq}$ with free links. For the tied connection the corresponding limit is $1.18/2=0.59$ eV. An electronic-structure calculation is needed to find that cost, along with charge transfer.

The model also assumes a flat face and compares energies, not rates. It cannot say whether growth reaches the bridged arrangement, or how many dangling bonds are trapped on the way.

## Numbers as computed

```
input r_ss: 2.35 angstrom
input r_so: 1.60 angstrom
input k_ss: 9.00 eV/angstrom^2
input k_so: 27.00 eV/angstrom^2
input k_si: 3.50 eV
input k_o: 1.00 eV
input theta: 145.00 degree
input Si-Si bond energy B_S: 2.0 eV
input Si-O-Si bridge energy B_O: 9.0 eV
input O2 bond energy D: 5.0 eV
input oxide volume per SiO2: 45.0 angstrom^3
surface pitch p: 3.838 angstrom
swing radius R: 1.357 angstrom
area per surface pair: 29.45 angstrom^2
Si valences per area: 0.1358 1/angstrom^2
oxide links per area: 0.0678 1/angstrom^2
oxide links per area, sampled: 0.0682 1/angstrom^2
Si valences per pair: 4
oxide links per pair: 1.998
leftover valences per pair: 2.002
Si-Si bonds per Si in silicon: 2
Si-O bonds per Si in oxide: 4
oxygen potential at Si/SiO2 equilibrium: -7.000 eV
oxygen potential at O2 limit: -2.500 eV
dimer natural span: 2.350 angstrom
dimer rigid swing: 33.24 degree
dimer rigid strain: 0.977 eV
dimer relaxed strain: 0.665 eV
dimer relaxed Si-Si span: 2.408 angstrom
dimer O-O distance across trough: 4.042 angstrom
bridge natural span: 3.052 angstrom
bridge rigid swing: 16.83 degree
bridge rigid strain: 0.264 eV
bridge relaxed strain: 0.178 eV
bridge relaxed Si-Si span: 3.062 angstrom
bridge O-O distance across trough: 2.605 angstrom
relaxed bridge angle: 143.6 degree
ideal oxide O-O edge: 2.613 angstrom
open strain with tied oxide links: 0.129 eV
dimer strain with tied oxide links: 1.361 eV
bridge strain with tied oxide links: 0.178 eV
short bridge, Si-O length: 1.05 angstrom
short bridge strain: 0.827 eV
largest change from 8 to 12 layers: 0.00063 eV
smallest strain advantage in parameter sweep: 0.339 eV
largest strain advantage in parameter sweep: 0.670 eV
dimer energy relative to open: -1.335 eV
bridge energy relative to open, equilibrium: -1.822 eV
same bridge energy: -0.06695 hartree
bridge energy relative to open, O2 limit: -6.322 eV
bridge energy with tied oxide links: -1.951 eV
bridge minus dimer, equilibrium: -0.487 eV
suboxide cost per Si that reverses order: 0.244 eV
```
